# Depletion Width and Band Bending beneath a Charged Semiconductor Surface: a numerical check

```python
"""
Result under test: N trapped electrons per area on n-type material with donor
density Nd give depletion width W = N/Nd and upward band bending
V0 = e^2 N^2/(2 epsilon Nd), with corrections for mobile carriers.
Internal units: nm and eV. coupling = e^2/epsilon in eV nm.
u = bending/kT; s = W/L, with L the Debye length; z is depth.
All material parameters are rough typical values for n-type GaAs.
"""
import numpy as np
from scipy import constants as C
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import gamma

kappa = 12.9
mass_e, mass_h = 0.067, 0.5
gap_room, gap_hot = 1.42, 1.10
T_room, T_hot = 300.0, 900.0
breakdown_field = 0.4          # MV/cm, rough
Nd = 1e17 * 1e-21              # nm^-3
N = 1e12 * 1e-14               # nm^-2
coupling = C.e / C.epsilon_0 * 1e9 / kappa
kT = C.k * T_room / C.e
kT_hot = C.k * T_hot / C.e
W = N / Nd
V0 = coupling * N**2 / (2 * Nd)
L = np.sqrt(kT / (coupling * Nd))
L_hot = np.sqrt(kT_hot / (coupling * Nd))
s = W / L
s_hot = W / L_hot

# Direct sum over charged sheets, without using the parabolic potential.
sheets = 2000
sheet_z = (np.arange(sheets) + 0.5) * W / sheets


def sheet_energy(z):
    donors = Nd * W / sheets * np.sum(np.abs(z - sheet_z))
    return coupling / 2 * (donors - N * abs(z))


assert abs(sheet_energy(0) - sheet_energy(W) - V0) < 1e-9
assert abs(sheet_energy(2 * W) - sheet_energy(W)) < 1e-9
assert abs(sheet_energy(-W) - sheet_energy(0)) < 1e-9

# The Hartree-unit form is checked against the SI-based value.
bohr_nm = C.physical_constants["Bohr radius"][0] * 1e9
hartree_eV = C.physical_constants["Hartree energy in eV"][0]
V_atomic = 2 * np.pi * (N * bohr_nm**2)**2 / (kappa * Nd * bohr_nm**3)
assert abs(V_atomic * hartree_eV / V0 - 1) < 1e-7


def integrate_from_bulk(target_field, charge):
    """Integrate u'' = charge(u) outward until u' equals the surface field."""
    step = 1e-4
    growth = np.sqrt((charge(step) - charge(-step)) / (2 * step))
    start = 1e-5

    def surface(x, y):
        return y[1] - target_field

    surface.terminal = True
    surface.direction = 1
    result = solve_ivp(lambda x, y: [y[1], charge(y[0])],
                       [0, target_field + 60], [start, growth * start],
                       method="DOP853", events=surface, rtol=1e-9,
                       atol=1e-12, max_step=0.2, dense_output=True)
    assert result.success and len(result.t_events[0]) == 1
    return result.t_events[0][0], result.y_events[0][0][0], result.sol


def electron_charge(u):
    return 1 - np.exp(-u)


def half_density_depth(end, profile):
    place = brentq(lambda x: profile(x)[0] - np.log(2), 0, end)
    return end - place


for test_s in (5.0, 10.0, 20.0):
    end, bend, profile = integrate_from_bulk(test_s, electron_charge)
    assert abs(bend - (test_s**2 / 2 + 1 - np.exp(-bend))) < 1e-5 * bend
    assert abs(half_density_depth(end, profile) - test_s) < 0.5

end, u_surface, profile = integrate_from_bulk(s, electron_charge)
half_depth = L * half_density_depth(end, profile)
u_middle = profile(end - s / 2)[0]
assert abs(u_middle - (s**2 / 8 + 1)) < 0.01


def band_density(mass, temperature):
    thermal = 2 * np.pi * mass * C.m_e * C.k * temperature / C.h**2
    return 2 * thermal**1.5 * 1e-27


Nc, Nv = band_density(mass_e, T_room), band_density(mass_h, T_room)
nodes, weights = np.polynomial.legendre.leggauss(120)
root_energy = 3.5 * (nodes + 1)
root_weight = 3.5 * weights


def fermi_integral(order, eta):
    integrand = root_energy**(2 * order + 1)
    integrand = integrand / (1 + np.exp(root_energy**2 - eta))
    return 2 * np.sum(root_weight * integrand) / gamma(order + 1)


eta = brentq(lambda x: fermi_integral(0.5, x) - Nd / Nc, -10, 5)
bulk_fermi = fermi_integral(0.5, eta)
pressure_ratio = fermi_integral(1.5, eta) / bulk_fermi
_, u_fermi, _ = integrate_from_bulk(
    s, lambda u: 1 - fermi_integral(0.5, eta - u) / bulk_fermi)
assert abs(u_fermi - s**2 / 2 - pressure_ratio) < 1e-4


def bulk_carriers(temperature, gap):
    """Bulk electron and hole densities divided by Nd."""
    thermal = C.k * temperature / C.e
    product = band_density(mass_e, temperature)
    product *= band_density(mass_h, temperature) * np.exp(-gap / thermal)
    electrons = (1 + np.sqrt(1 + 4 * product / Nd**2)) / 2
    return electrons, product / Nd**2 / electrons


def charge_with_holes(n0, p0):
    return lambda u: 1 - n0 * np.exp(-u) + p0 * np.exp(u)


n_room, p_room = bulk_carriers(T_room, gap_room)
holes_room = p_room * np.exp(u_surface)
u_limit = np.log(1 / p_room)
N_limit = np.sqrt(2 * Nd * kT * u_limit / coupling)
_, u_check, _ = integrate_from_bulk(
    N_limit / (Nd * L), charge_with_holes(n_room, p_room))
assert abs(u_check - u_limit) < 1e-3

n_hot, p_hot = bulk_carriers(T_hot, gap_hot)
_, u_hot, _ = integrate_from_bulk(s_hot, charge_with_holes(n_hot, p_hot))
u_hot_formula = brentq(
    lambda u: u - n_hot * (1 - np.exp(-u))
    + p_hot * (np.exp(u) - 1) - s_hot**2 / 2, 0, 30)
assert abs(u_hot - u_hot_formula) < 1e-4
_, u_hot_no_holes, _ = integrate_from_bulk(s_hot, electron_charge)
assert u_hot < u_hot_no_holes

# Tunnelling through the parabolic barrier at the bulk conduction-band edge.
hbar2_over_m = C.hbar**2 / (C.m_e * C.e) * 1e18
wkb_formula = W * np.sqrt(2 * mass_e * V0 / hbar2_over_m)
wkb_integral = quad(lambda z: 2 * np.sqrt(
    2 * mass_e * V0 * (1 - z / W)**2 / hbar2_over_m), 0, W)[0]
assert abs(wkb_integral / wkb_formula - 1) < 1e-7


# Lateral response with lengths in units of W. The inner edge is grounded;
# ratio is outside permittivity divided by semiconductor permittivity.
def response(x, depth, ratio):
    top = np.exp(-x * depth) - np.exp(-x * (2 - depth))
    return top / (x * (1 + ratio + (1 - ratio) * np.exp(-2 * x)))


ratio = 1 / kappa
wave, spacing, cells = 1.5, 1 / 400, 2800
middles = -6 + (np.arange(cells) + 0.5) * spacing
permittivity = np.where(middles < 0, ratio, 1.0)
matrix = np.zeros((3, cells - 1))
matrix[1] = (permittivity[:-1] + permittivity[1:]) * (
    1 / spacing + wave**2 * spacing / 2)
matrix[0, 1:] = -permittivity[1:-1] / spacing
matrix[2, :-1] = -permittivity[1:-1] / spacing
source = np.zeros(cells - 1)
source[2520 - 1] = 1
numerical_response = solve_banded((1, 1), matrix, source)[2400 - 1]
assert abs(numerical_response / response(wave, 0.3, ratio) - 1) < 1e-4


def donor_variance_integral(outside_ratio):
    def integrand(x):
        depth_integral = (1 - np.exp(-4 * x)) / (2 * x) - 2 * np.exp(-2 * x)
        bottom = 1 + outside_ratio + (1 - outside_ratio) * np.exp(-2 * x)
        return depth_integral / (x * bottom**2)
    return quad(integrand, 1e-3, 20)[0] + quad(integrand, 20, np.inf)[0]


# Real-space variance for zero outside permittivity, using image charges.
nodes, weights = np.polynomial.legendre.leggauss(80)
unit = (nodes + 1) / 2
unit_weight = weights / 2
radius = 10 * unit[:, None]**3
depth = unit[None, :]**3
potential = np.zeros((80, 80))
for image in range(-100, 101):
    end_weight = 0.5 if abs(image) == 100 else 1.0
    sign = 1 if image % 2 == 0 else -1
    potential += end_weight * sign / np.sqrt(
        radius**2 + (depth + 2 * image)**2)
potential /= 2 * np.pi
radial_weight = unit_weight * 30 * unit**2
depth_weight = unit_weight * 3 * unit**2
real_variance = np.sum(2 * np.pi * radius * potential**2
                       * radial_weight[:, None] * depth_weight[None, :])
fourier_variance = donor_variance_integral(0) / (2 * np.pi)
assert abs(real_variance / fourier_variance - 1) < 5e-3

donor_rms = coupling * np.sqrt(
    Nd * W * donor_variance_integral(ratio) / (2 * np.pi))
sample_depth = N**-0.5
surface_integral = quad(
    lambda x: x * response(x, sample_depth / W, ratio)**2,
    1e-6, 200, limit=200)[0]
surface_rms = coupling * np.sqrt(N * surface_integral / (2 * np.pi))

field = coupling * N * 10       # V/nm to MV/cm
effective_bohr = kappa / mass_e * bohr_nm
merging_density = (0.25 / effective_bohr)**3 * 1e21
surface_gap = V0 + kT * pressure_ratio - kT * eta


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


show("Donor density", Nd * 1e21, "cm^-3")
show("Surface electron density", N * 1e14, "cm^-2")
show("Relative permittivity (rough)", kappa, "(no unit)")
show("Electron mass (rough)", mass_e, "m_e")
show("Hole mass (rough)", mass_h, "m_e")
show("Gap at 300 K (rough)", gap_room, "eV")
show("e^2/epsilon", coupling, "eV nm")
show("Depletion width W", W, "nm")
show("W converted", W / bohr_nm, "bohr")
show("Band bending V0", V0, "eV")
show("V0 converted", V_atomic, "hartree")
show("Surface field", field, "MV/cm")
show("Breakdown field (rough input)", breakdown_field, "MV/cm")
show("Surface field / breakdown field", field / breakdown_field, "(no unit)")
show("kT at 300 K", kT, "eV")
show("Debye length at 300 K", L, "nm")
show("W / Debye length", s, "(no unit)")
show("Bending with electron tail", kT * u_surface, "eV")
show("Depth where n = Nd/2", half_depth, "nm")
show("Conduction-band density Nc", Nc * 1e21, "cm^-3")
show("Reduced bulk Fermi level eta", eta, "(no unit)")
show("Pressure/(Nd kT)", pressure_ratio, "(no unit)")
show("Bending with Fermi statistics", kT * u_fermi, "eV")
show("Surface band edge above Fermi level", surface_gap, "eV")
show("Surface holes at 300 K", holes_room * Nd * 1e21, "cm^-3", 3)
show("Bending when surface holes = Nd", kT * u_limit, "eV")
show("N when surface holes = Nd", N_limit * 1e14, "cm^-2")
show("WKB exponent", wkb_formula, "(no unit)")
show("log10 tunnelling factor", -wkb_formula / np.log(10), "(no unit)")
show("Effective Bohr radius", effective_bohr, "nm")
show("Donor merging density (rough)", merging_density, "cm^-3", 2)
show("Mean donor spacing", Nd**(-1 / 3), "nm")
show("RMS surface energy, random donors", donor_rms * 1000, "meV", 3)
show("Depth for surface-charge estimate", sample_depth, "nm")
show("RMS energy, random surface charge", surface_rms * 1000, "meV", 3)
show("Second temperature", T_hot, "K")
show("Gap at 900 K (rough)", gap_hot, "eV")
show("kT at 900 K", kT_hot, "eV")
show("Bulk electrons at 900 K", n_hot * Nd * 1e21, "cm^-3")
show("Bulk holes at 900 K", p_hot * Nd * 1e21, "cm^-3")
show("900 K bending without holes", kT_hot * u_hot_no_holes, "eV")
show("900 K bending with holes", kT_hot * u_hot, "eV")
show("Surface holes at 900 K", p_hot * np.exp(u_hot) * Nd * 1e21, "cm^-3")
print("all assertions hold")
```

Running it gives:

```
Donor density: 1e+17 cm^-3
Surface electron density: 1e+12 cm^-2
Relative permittivity (rough): 12.9 (no unit)
Electron mass (rough): 0.067 m_e
Hole mass (rough): 0.5 m_e
Gap at 300 K (rough): 1.42 eV
e^2/epsilon: 1.403 eV nm
Depletion width W: 100 nm
W converted: 1890 bohr
Band bending V0: 0.7014 eV
V0 converted: 0.02577 hartree
Surface field: 0.1403 MV/cm
Breakdown field (rough input): 0.4 MV/cm
Surface field / breakdown field: 0.3507 (no unit)
kT at 300 K: 0.02585 eV
Debye length at 300 K: 13.58 nm
W / Debye length: 7.366 (no unit)
Bending with electron tail: 0.7272 eV
Depth where n = Nd/2: 97.82 nm
Conduction-band density Nc: 4.352e+17 cm^-3
Reduced bulk Fermi level eta: -1.39 (no unit)
Pressure/(Nd kT): 1.04 (no unit)
Bending with Fermi statistics: 0.7283 eV
Surface band edge above Fermi level: 0.7642 eV
Surface holes at 300 K: 8.88e+07 cm^-3
Bending when surface holes = Nd: 1.266 eV
N when surface holes = Nd: 1.344e+12 cm^-2
WKB exponent: 111.1 (no unit)
log10 tunnelling factor: -48.23 (no unit)
Effective Bohr radius: 10.19 nm
Donor merging density (rough): 1.5e+16 cm^-3
Mean donor spacing: 21.54 nm
RMS surface energy, random donors: 37.1 meV
Depth for surface-charge estimate: 10 nm
RMS energy, random surface charge: 61.5 meV
Second temperature: 900 K
Gap at 900 K (rough): 1.1 eV
kT at 900 K: 0.07756 eV
Bulk electrons at 900 K: 1.007e+17 cm^-3
Bulk holes at 900 K: 7.165e+14 cm^-3
900 K bending without holes: 0.7789 eV
900 K bending with holes: 0.4863 eV
Surface holes at 900 K: 3.786e+17 cm^-3
all assertions hold
```
